Emitter push: why phosphorus transport, not electrostatic repulsion, deepens a boron base

**Q:** When a phosphorus emitter is diffused into silicon over a boron base, the base–collector junction ends up deeper under the emitter than beside it. I take this to be electrostatic: the heavily charged emitter repels the boron and pushes it down. What is wrong with that?

**A:** Start with the signs. Ionized phosphorus is P⁺ and ionized boron is B⁻. Let e > 0, let x point into the wafer, and write n for the electron density, n_i for its intrinsic value and ν = n/n_i. I assume local neutrality and nondegenerate carriers. With p = n_i/ν and collector donors N_c,

ν − 1/ν = (C_P − C_B + N_c)/n_i.

In equilibrium n = n_i exp(eφ/kT), so φ = (kT/e) ln ν and

E = −dφ/dx = −(kT/e) d ln ν/dx.

Since ν falls with depth through the emitter, E points into the wafer. The force on B⁻ is −eE, towards the surface. The emitter attracts boron.

**Q:** Is the attraction weak enough to ignore?

**A:** Not inside the emitter. Take rough typical values for silicon at 1000 °C: kT = 0.110 eV, n_i = 1×10¹⁹ cm⁻³ and active surface phosphorus C_s = 2×10²⁰ cm⁻³. Neutrality gives ν_s = 20.05 at the surface, so the energy of B⁻ there is lower than in intrinsic silicon by kT ln ν_s = 0.110 × 3.00 = 0.33 eV.

The field does not reach far below the phosphorus, however. Where C_P ≪ n_i, and leaving out the other dopants, neutrality gives ν ≈ 1 + C_P/(2n_i). Hence d ln ν/dx ≈ (dC_P/dx)/(2n_i), which vanishes with the phosphorus. Any departure from neutrality is screened. In Gaussian units, Poisson's equation for a small extra potential δφ in intrinsic material is

ε d²δφ/dx² = 4πe(n − p) ≈ 8πe²n_i δφ/(kT),

so δφ decays over λ_D = [εkT/(8πe²n_i)]^{1/2}, here 1.9 nm. The junction in question lies hundreds of nanometres below the emitter front.

**Q:** Then what reaches the boron down there?

**A:** Self-interstitials, I. Take both dopants to move as neutral pairs with them:

P⁺ + I + e⁻ ⇌ PI,  B⁻ + I + h⁺ ⇌ BI.

Let s = C_I/C_I*, where C_I* is the equilibrium interstitial concentration. If pairing is fast, mass action gives C_PI = K C_P n C_I. Insert n = n_i ν and C_I = C_I* s, and define d_P = D_PI K n_i C_I*. Treating boron the same way, with p = n_i/ν in place of n, gives

D_PI C_PI = d_P C_P ν s,  D_BI C_BI = d_B C_B s/ν.

Here d_P and d_B are the dopant diffusivities at ν = s = 1. A neutral pair feels no drift force, so

J_P = −d(d_P C_P ν s)/dx,  J_B = −d(d_B C_B s/ν)/dx.

**Q:** You have just removed the field from the boron flux.

**A:** It is still there, through the pair concentration. Differentiate the product:

J_B = −(d_B s/ν) [dC_B/dx − C_B d ln ν/dx + C_B d ln s/dx].

Since d ln ν/dx = −eE/kT, the middle term equals −(d_B s/ν)(eE/kT)C_B. That is the usual drift flux of a particle of charge −e with diffusivity d_B s/ν, and it points to the surface. Beneath the emitter ν ≈ 1, and if s is uniform there, J_B = −d_B s dC_B/dx. What remains is ordinary diffusion, multiplied by s.

**Q:** So everything depends on s. Why should phosphorus raise it?

**A:** Count interstitials, free and paired. Let R_P and R_B be the net dissociation rates of the pairs. Then

∂C_I/∂t = D_I ∂²C_I/∂x² + R_P + R_B,
∂C_PI/∂t = D_PI ∂²C_PI/∂x² − R_P,
∂C_BI/∂t = D_BI ∂²C_BI/∂x² − R_B.

The reaction terms cancel in the sum:

∂(C_I + C_PI + C_BI)/∂t = ∂²Φ/∂x²,  Φ = Λs + D_PI C_PI + D_BI C_BI,  Λ = D_I C_I*.

If storage is slow compared with transport, ∂²Φ/∂x² = 0 and Φ is linear in x. Its slope is minus the net interstitial flux into the bulk. If that loss is negligible, Φ is uniform. Boron's share relative to Λs is about d_B C_B/Λ, at most about 0.4 % for the base below, so I drop it.

At the surface, assume equilibrium interstitials, s = 1, and fixed C_P = C_s. Equating Φ there to Φ at depth x gives

Λ + d_P C_s ν_s = s(Λ + d_P C_P ν).

Below the emitter C_P → 0, and therefore

s_deep = 1 + d_P C_s ν_s/(D_I C_I*).

Pairs carry interstitials inward and release them where the phosphorus concentration falls. The free interstitials must build up until their own gradient returns an equal flux to the surface. Neither time nor emitter depth enters, as long as the quasi-steady balance holds.

**Q:** How large is it?

**A:** Take d_P = 5×10⁻¹⁵ cm²/s, C_I* = 1×10¹² cm⁻³ and D_I = 4×10⁻⁶ cm²/s. Then

d_P C_s ν_s = 5×10⁻¹⁵ × 2×10²⁰ × 20.05 = 2.0×10⁷ cm⁻¹ s⁻¹,
D_I C_I* = 4.0×10⁶ cm⁻¹ s⁻¹,
s_deep = 1 + 5.0 = 6.0.

Charge does matter here, but in the phosphorus transport: ν_s multiplies the number of neutral PI pairs. Without that factor the same d_P and C_s would give only s_deep = 1.25. For C_s ≫ n_i we have ν_s ≈ C_s/n_i, so the excess s_deep − 1 grows as C_s². For C_s ≪ n_i it is d_P C_s/Λ, about 0.1 % at 10¹⁸ cm⁻³. If phosphorus cannot move, d_P = 0 and s_deep = 1, however strongly the emitter is charged.

**Q:** You assumed fast pairing and a uniform Φ. Do they survive finite reaction rates?

**A:** They do in a numerical solution that follows P, B, PI, BI and I separately for 15 min. It uses a pair diffusivity of 10⁻¹⁰ cm²/s and a mean pair migration length of 5 nm, and it imposes neither assumption. Down to 700 nm, Φ varies by 0.2 % of its surface value, and s at 700 nm is 6.00.

A buried boron marker tests the acceleration itself. With uniform diffusivity D = d_B s_deep, multiply the diffusion equation by (x − x̄)² and integrate by parts twice. The variance then grows at the rate 2D. A Gaussian marker centred at 900 nm, with standard deviation 40 nm and peak 10¹⁷ cm⁻³, gains variance 6.00 times as fast as 2d_B.

**Q:** A marker that spreads both ways has not been pushed. Why does the base junction go down?

**A:** Because of the shape of the base profile. Follow a point of fixed concentration: dC_B = 0 gives

dx/dt = −(∂C_B/∂t)/(∂C_B/∂x) = −D (∂²C_B/∂x²)/(∂C_B/∂x).

In the lower tail the slope is negative and the curvature positive, so the point moves down. On the upper tail of a marker the slope is positive, and the point moves up.

Let the base start as a Gaussian centred on the surface, with peak B₀ = 1×10¹⁸ cm⁻³ and width σ₀ = 200 nm, over a collector with N_c = 1×10¹⁶ cm⁻³. As an estimate, use one diffusivity d_B s throughout and let no boron escape. Then σ² = σ₀² + 2d_B s t, the peak falls to B₀σ₀/σ, and setting C_B = N_c gives

x_j = σ {2 ln[B₀σ₀/(σN_c)]}^{1/2}.

With d_B = 1.5×10⁻¹⁴ cm²/s = 1.5 nm²/s and t = 900 s, 2d_B t = 2700 nm². Under the emitter,

σ² = 40000 + 6.01 × 2700 ≈ 56200 nm²,  σ ≈ 237 nm,  x_j ≈ 237 × 2.98 ≈ 706 nm.

With s = 1, σ ≈ 207 nm and x_j ≈ 625 nm. The five-species solution gives 706 nm with the emitter and 625 nm without it, a displacement of 81 nm. The estimate works although s and ν vary strongly inside the emitter. To see why, ask where the boron found at x_j started. Multiplying the initial Gaussian by the spreading Gaussian of variance σ² − σ₀² gives starting depths centred at x_jσ₀²/σ² ≈ 500 nm, with standard deviation σ₀(1 − σ₀²/σ²)^{1/2} ≈ 110 nm. Most of that boron therefore began below the final emitter–base junction, which lies at 368 nm.

**Q:** Can you separate the field from the injection, rather than argue that one is small?

**A:** Yes. First, put the final phosphorus profile in place from the start and forbid it to move. The charge and its field remain, and act for longer than in the real sequence, but phosphorus transport is gone. The junction then stays where it was without an emitter: the computed shift is −0.06 nm. This residue does not change when the grid is refined, and it disappears when s is held at 1. It comes from boron's small share of Φ, because the n⁺ layer suppresses BI pairs at the surface and so lowers s slightly at depth. The field does act higher up: below 284 nm, where C_P = n_i in the full solution, there is 10 % less boron than without phosphorus. It has been drawn upward, as the sign requires.

Second, keep the injection but remove all charge effects on boron, using the reduced equations with the formula for s(x). The displacement is again 81 nm. In this example the deepening is due to injection.

**Q:** Where does the field peak? I would have guessed the steep phosphorus front.

**A:** In this solution it peaks at the surface, at about 17.7 kV/cm when the grid is refined; near the front there is a lower maximum of about 13 kV/cm at 280 nm. The listed output gives 16 kV/cm, because it takes a one-sided difference on a 5 nm grid and holds C_P fixed at the surface point while boron lowers ν there. One reason the surface field is so large is the variation of s. Put u = d_P C_P ν and G = d_P C_s ν_s. The formula for s gives us = u(Λ + G)/(Λ + u), hence d(us)/du = Λ(Λ + G)/(Λ + u)². At the surface u = G, and this is Λ/(Λ + G) = 1/s_deep. Because J_P = −d(us)/dx, du/dx = −s_deep J_P there. For a given flux the surface gradient is six times steeper than it would be with s = 1 throughout. This alone does not prove that the field at the surface exceeds the field at the front. That comparison comes from the numerical solution and holds for these parameters.

**Q:** Does each phosphorus atom leave an extra interstitial in the wafer?

**A:** No. The phosphorus dose is about 2×10¹⁵ cm⁻², and each atom entered with an interstitial. The excess stored at the end, pairs included, is 2.4×10¹² cm⁻², or about 0.1 % of that. Nearly all of it (2.3×10¹² cm⁻²) sits in pairs, so the fraction scales as the inverse of the assumed pair diffusivity: it would be about 1 % at 10⁻¹¹ cm²/s. Injection here means a circulation that sustains a supersaturation, with nearly all the interstitials leaving again.

**Q:** How far would you trust the factor of six for a real emitter?

**A:** As a scale. The parameters are round values in the regime of a silicon emitter diffusion, not a fit to a process (d_P ν_s = 10⁻¹³ cm²/s is a typical surface diffusivity, but d_P itself lies below the commonly quoted intrinsic value of about 1.3×10⁻¹⁴ cm²/s), and s_deep − 1 is inversely proportional to the uncertain product D_I C_I*.

The charge of the pairs also matters. For any pair charge, diffusion and drift combine into J_P = −D_P C_P s d ln(C_P ν s)/dx, where D_P(ν) is the diffusivity at s = 1. Zero net interstitial flux then requires

d ln s = −D_P C_P d ln(C_P ν)/(Λ + D_P C_P).

For neutral pairs D_P = d_P ν, and integration returns the earlier result. For singly negative pairs D_P ∝ ν². At large ν, D_P C_P ∝ C_P³ while C_P ν ∝ C_P², so s_deep ≈ (1 + G/Λ)^{2/3}. At the same surface diffusivity the full integral gives 3.3.

Other changes, each made alone, have these effects:

- Charged interstitials that multiply Λ by (1 + 0.1ν)/1.1 lower s_deep to 3.9.
- Vacancies in fast recombination equilibrium with interstitials have C_V = C_V*/s. If D_V C_V* = Λ, they subtract Λ/s from the conserved sum, so below the emitter s − 1/s = G/Λ, which lowers s_deep to 5.2.
- At fixed d_P, the leading degeneracy correction multiplies the electron activity at the surface, and hence G, by exp[n/(√8 N)], where N is the effective density of states of the conduction band. With n/N = 0.79 this factor is 1.3, and s_deep rises to 7.6. The surface diffusivity rises by the same factor.

Put into the Gaussian estimate, s = 3.3 and s = 7.6 give displacements of about 39 and 105 nm.

All of this assumes that phosphorus moves only with interstitials. At these concentrations part of it may move as pairs with vacancies, which carry vacancies inward and work against the injection. Keep neutral PI pairs and the same total surface diffusivity, give the vacancy pairs a diffusivity ∝ ν², and take D_V C_V* = Λ/2. Zero net flux of interstitials minus vacancies then gives s_deep = 3.5, 1.6 and 0.5 when vacancy pairs carry 25, 50 and 75 % of the surface diffusivity. The result therefore depends on the interstitial share of phosphorus transport, and a large vacancy share would remove the push.

The calculation is also one-dimensional, so it needs an emitter much wider than the junction is deep. Beside a narrow emitter, interstitials escape to the bare surface. If that surface holds s = 1, the excess s − 1 at depth y under the centre of a long stripe of width W is reduced by the factor (2/π) arctan[W/(2y)]. For W = 2 µm and y = 700 nm this gives s = 4.1. Some of the excess spreads sideways: at the same depth, 1 µm outside the edge of that stripe, s is still 1.6. The junction "without emitter" therefore means one far from the edge: several micrometres for that stripe, and more for a wide emitter, whose excess falls only as 1/distance (s ≈ 1.2 at 5 µm and 1.1 at 10 µm).

Real wafers can also break the assumption of no bulk loss, since defects and impurities may absorb interstitials. With a perfect sink at depth L, Φ falls linearly from Λ + G to Λ, so below the emitter

s(x) = 1 + (s_deep − 1)(1 − x/L).

For L = 10 µm, s at 700 nm is still 5.7. For L = 1.4 µm the excess there would be halved. A strong sink close to the base can therefore suppress the effect while leaving the emitter's charge in place. The numerical output lists the remaining values.

Computed results

```
temperature: 1273.15 K, kT = 0.1097 eV
diffusion time: 15 min
n_i (rough): 1.0e+19 cm^-3
surface phosphorus C_s: 2.0e+20 cm^-3
boron peak, start: 1.0e+18 cm^-3
boron Gaussian width, start: 200 nm
collector donors: 1.0e+16 cm^-3
d_P intrinsic: 5.0e-15 cm^2/s
d_B intrinsic: 1.5e-14 cm^2/s
C_I*: 1.0e+12 cm^-3
D_I: 4.0e-06 cm^2/s
D_I C_I*: 4.00e+06 cm^-1 s^-1
pair diffusivity: 1.0e-10 cm^2/s
pair migration length: 5.0 nm
surface n/n_i: 20.05
d_P C_s nu_s: 2.005e+07 cm^-1 s^-1
s_deep, formula: 6.012
s at 700 nm, kinetics: 6.001
spread of interstitial sum to 700 nm: 0.19 %
marker diffusion enhancement: 5.997
emitter-base junction: 368.3 nm
base-collector junction, no emitter: 625.0 nm
base-collector junction, emitter: 706.5 nm
same, reduced equations: 706.7 nm
same, Gaussian estimate: 706.2 nm
junction displacement, full: 81.5 nm
displacement, static phosphorus: -0.064 nm
displacement, injection only: 81.2 nm
depth where phosphorus = n_i: 284.3 nm
boron below it, static P vs none: -10.06 %
peak field, into wafer: 15.6 kV/cm
depth of peak field: 0 nm
phosphorus dose: 1.91e+15 cm^-2
excess interstitials stored, with pairs: 2.44e+12 cm^-2
Neglected effects, each alone, same surface diffusivity:
s_deep, negative pairs only: 3.32
s_deep, +/0/- pairs 10/15/75 %: 5.07
s_deep, 1:0.1 nu charged interstitials: 3.93
s_deep, equal vacancy transport: 5.20
s at 700 nm, sink at 10 um: 5.66
n/N_band at surface: 0.79
s_deep, degeneracy corrected: 7.63
Debye length: 1.91 nm
largest space charge / n_i: 0.0015
```
